# Why Random Traps and Random Barriers Diffuse Differently on a Square Lattice: test program

```python
"""Random traps versus random barriers on a square lattice.
Result under test: with hop rates w drawn from one law,
  traps    (rate depends on the site left):  D = a^2 / <1/w>
  barriers (rate depends on the bond only):  D = a^2 exp(<ln w>),
the second for laws symmetric in ln w.  D: long-time diffusion coefficient,
a: lattice spacing, u = ln(w/w_g), w_g: geometric mean rate, s: std of u.
Network calculations use a = 1 and w_g = 1 unless a unit is printed."""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.linalg import expm
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import norm
from scipy import constants as const

rng = np.random.default_rng(20)


class Lattice:
    """Periodic lattice: bonds run from start to end with displacement step."""
    def __init__(self, shape, offsets, vectors):
        index = np.arange(np.prod(shape)).reshape(shape)
        axes = tuple(range(len(shape)))
        self.n = index.size
        self.start = np.tile(index.ravel(), len(offsets))
        self.end = np.concatenate([
            np.roll(index, tuple(-o for o in off), axis=axes).ravel()
            for off in offsets])
        self.step = np.repeat(np.array(offsets, float) @ vectors, self.n, axis=0)
        nb = len(self.start)
        rows = np.concatenate([np.arange(nb), np.arange(nb)])
        cols = np.concatenate([self.end, self.start])
        vals = np.concatenate([np.ones(nb), -np.ones(nb)])
        full = sp.coo_matrix((vals, (rows, cols)), shape=(nb, self.n)).tocsr()
        self.diff = full[:, 1:]          # site 0 is held at zero


def square(lx, ly):
    return Lattice((lx, ly), [(1, 0), (0, 1)], np.eye(2))


def network(lat, g):
    """Effective diffusion tensor of symmetric bond rates g, and bond drops."""
    bg = lat.diff.T @ sp.diags(g)
    lu = splu((bg @ lat.diff).tocsc(), permc_spec="MMD_AT_PLUS_A",
              diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
    drop = lat.step + lat.diff @ lu.solve(-(bg @ lat.step))
    return drop.T @ (g[:, None] * drop) / lat.n, drop


def generator(lat, forward, backward, k=0.0):
    """Master-equation matrix, with phase k per unit length along x."""
    m = np.zeros((lat.n, lat.n), complex)
    phase = np.exp(-1j * k * lat.step[:, 0])
    np.add.at(m, (lat.end, lat.start), forward * phase)
    np.add.at(m, (lat.start, lat.end), backward * phase.conj())
    np.add.at(m, (lat.start, lat.start), -forward)
    np.add.at(m, (lat.end, lat.end), -backward)
    return m


def decay_diffusion(lat, forward, backward, k=0.005):
    """D from the slowest decay rate of a long-wave density ripple."""
    ev = np.linalg.eigvals(generator(lat, forward, backward, k))
    return -ev.real.max() / k**2


def stationary(m):
    m = m.real.copy()
    m[-1] = 1.0
    rhs = np.zeros(len(m))
    rhs[-1] = 1.0
    return np.linalg.solve(m, rhs)


def drift(lat, forward, backward, x):
    """Velocity along x when a field multiplies rates by exp(+x), exp(-x)."""
    f = forward * np.exp(x * lat.step[:, 0])
    b = backward * np.exp(-x * lat.step[:, 0])
    p = stationary(generator(lat, f, b))
    return np.sum(lat.step[:, 0] * (f * p[lat.start] - b * p[lat.end]))


def mobility_factor(lat, forward, backward, x):
    """Field-odd velocity divided by 2x; tends to D for weak field."""
    return (drift(lat, forward, backward, x)
            - drift(lat, forward, backward, -x)) / (4 * x)


# ---------------- model parameters of the example ----------------
a_nm, phonon, E0, sigma, T = 0.30, 0.07, 0.20, 0.05, 300.0
T_hot, sheet_density, field = 400.0, 1e12, 1e6     # K, cm^-2, V/cm
kB = const.k / const.e                             # eV/K
nu0 = phonon * const.e / const.h                   # 1/s
a_cm = a_nm * 1e-7
kT = kB * T
s = sigma / kT
print(f"spacing a = {a_nm:.2f} nm, phonon quantum = {phonon:.2f} eV")
print(f"mean barrier E0 = {E0:.2f} eV, width sigma = {sigma:.2f} eV")
print(f"attempt frequency = {nu0:.3e} 1/s")
print(f"kT at {T:.0f} K = {kT:.5f} eV, s = sigma/kT = {s:.4f}")

# ---------------- definition of D against harmonic mean and network ----------------
cell = square(10, 10)
w_site = np.exp(s * rng.standard_normal(cell.n))
w_bond = np.exp(s * rng.standard_normal(2 * cell.n))
out, back = w_site[cell.start], w_site[cell.end]
harm = 1 / np.mean(1 / w_site)
D_trap_cell = decay_diffusion(cell, out, back)
D_bar_cell = decay_diffusion(cell, w_bond, w_bond)
G_cell = network(cell, w_bond)[0]
assert abs(D_trap_cell / harm - 1) < 2e-3
assert abs(D_bar_cell / G_cell[0, 0] - 1) < 2e-3
print("10x10 cell, units a^2 w_g:")
print(f" traps: D from decay = {D_trap_cell:.5f}, harmonic = {harm:.5f}")
print(f" barriers: D from decay = {D_bar_cell:.5f}, "
      f"network = {G_cell[0, 0]:.5f}")

# equal visits to traps, and slowing from a uniform start
m_trap = generator(cell, out, back)
visits = stationary(m_trap) * w_site
assert np.ptp(visits) / visits.mean() < 1e-8
late = np.sum(w_site * (expm(m_trap.real * 2000.0)
                        @ np.full(cell.n, 1 / cell.n)))
assert abs(late / harm - 1) < 1e-5
print(f" traps, uniform start: D early = {w_site.mean():.4f}, "
      f"late = {late:.5f}")

# drift in a weak field gives the same D (Einstein relation)
assert abs(mobility_factor(cell, w_bond, w_bond, 1e-3)
           / G_cell[0, 0] - 1) < 2e-3
assert abs(mobility_factor(cell, out, back, 1e-3) / harm - 1) < 2e-3

# ---------------- duality of one finite cell ----------------
gx, gy = w_bond.reshape(2, 10, 10)
dual = np.concatenate([(1 / np.roll(gy, -1, axis=0)).ravel(),
                       (1 / np.roll(gx, -1, axis=1)).ravel()])
G_dual = network(cell, dual)[0]
dual_error = np.abs(G_dual - G_cell / np.linalg.det(G_cell)).max()
assert dual_error < 1e-8
print(f"duality: det G = {np.linalg.det(G_cell):.5f}, "
      f"det G* = {np.linalg.det(G_dual):.5f}")
print(f"duality: largest error of G* = G/det G: {dual_error:.1e}")


# ---------------- geometric mean for random barriers ----------------
def log_D(lat, draw, count):
    v = [0.5 * np.log(np.linalg.det(network(lat, draw(2 * lat.n))[0]))
         for _ in range(count)]
    return np.mean(v), np.std(v, ddof=1) / np.sqrt(count)


def gaussian(n):
    return np.exp(s * rng.standard_normal(n))


def two_valued(n):
    return 10.0 ** rng.choice([-1, 1], n)


def skewed(n):
    return np.where(rng.random(n) < 0.2, 100.0, 1.0)


big = square(48, 48)
print("barriers, mean of ln(D/(a^2 w_g)) +- standard error:")
for label, lat, draw, count in [("Gaussian, 48x48", big, gaussian, 70),
                                ("Gaussian, 6x6", square(6, 6), gaussian, 500),
                                ("w = 0.1 or 10, 48x48", big, two_valued, 40)]:
    mean, err = log_D(lat, draw, count)
    assert abs(mean) < 4 * err
    print(f" {label}: {mean:+.4f} +- {err:.4f}")
mean, err = log_D(big, skewed, 30)
geo_skew = np.exp(0.2 * np.log(100.0))
assert abs(mean - np.log(geo_skew)) > max(0.2, 10 * err)
print("skewed law, 20% w = 100, 80% w = 1 (units a^2):")
print(f" network D = {np.exp(mean):.3f}, geometric mean = {geo_skew:.3f}")

# ---------------- detours ----------------
print("barriers on strips, D/(a^2 w_g) along the strip:")
strip_D = []
for width in (1, 2, 4, 16):
    strip = square(32768 // width, width)
    g = gaussian(2 * strip.n)
    strip_D.append(network(strip, g)[0][0, 0])
    if width == 1:
        assert abs(strip_D[0] * np.mean(1 / g[:strip.n]) - 1) < 1e-6
    print(f" width {width}: {strip_D[-1]:.4f}")
assert np.all(np.diff(strip_D) > 0)
slow, fast = [], []
for _ in range(10):
    g = gaussian(2 * big.n)
    current = (g * network(big, g)[1][:, 0])[:big.n]
    order = np.argsort(g[:big.n])
    tenth = big.n // 10
    slow.append(current[order[:tenth]].mean() / current.mean())
    fast.append(current[order[-tenth:]].mean() / current.mean())
assert np.mean(slow) < 0.3 and np.mean(fast) > 1.2
print("mean current / overall mean, bonds along the gradient:")
print(f" slowest tenth {np.mean(slow):.4f}, fastest tenth {np.mean(fast):.3f}")
cut = norm.ppf(0.1)
time_share = norm.cdf(cut + s)


def weight(z):
    return np.exp(-s * z) * norm.pdf(z)


direct_share = quad(weight, -14, cut)[0] / (
    quad(weight, -14, cut)[0] + quad(weight, cut, 12)[0])
assert abs(time_share - direct_share) < 1e-6
print(f"traps: time share of slowest tenth of sites = {time_share:.4f}")

# ---------------- worked example ----------------
z = np.linspace(-14, 14, 8001)
pz = norm.pdf(z) * (z[1] - z[0])


def D_barrier(temp):
    return a_cm**2 * nu0 * np.exp(-E0 / (kB * temp))


def D_trap(temp):
    return D_barrier(temp) * np.exp(-0.5 * (sigma / (kB * temp))**2)


def D_trap_direct(temp):
    rate = nu0 * np.exp(-(E0 + sigma * z) / (kB * temp))
    return a_cm**2 / np.sum(pz / rate)


for temp in (T, T_hot):
    assert abs(D_trap(temp) / D_trap_direct(temp) - 1) < 1e-8
    print(f"at {temp:.0f} K: w_g = {D_barrier(temp) / a_cm**2:.3e} 1/s, "
          f"D_trap/D_barrier = {D_trap(temp) / D_barrier(temp):.4f}")
    for name, D in (("barriers", D_barrier(temp)), ("traps", D_trap(temp))):
        print(f" {name}: D = {D:.3e} cm2/s, "
              f"mobility = {D / (kB * temp):.3e} cm2/Vs")
assert abs(np.sum(pz / np.cosh(0 * z)) - 1) < 1e-10
assert abs(D_trap_direct(T) / D_barrier(T)
           * np.sum(pz * np.cosh(s * z)) - 1) < 1e-8
dT = 0.01
slope = (np.log(D_trap_direct(T + dT) / D_trap_direct(T - dT))
         / (1 / (kB * (T - dT)) - 1 / (kB * (T + dT))))
E_app = E0 + sigma**2 / kT
assert abs(slope - E_app) < 1e-5
print(f"apparent activation energy at {T:.0f} K: barriers {E0:.4f} eV, "
      f"traps {E_app:.4f} eV")

# ---------------- effects left out of the model ----------------
print(f"neglected effects at {T:.0f} K, factors on D or mobility:")
tunnel = np.exp(E0 / kT - 4 * E0 / phonon * np.tanh(phonon / (4 * kT)))
print(f" phonon-assisted tunnelling, median rate at fixed prefactor: {tunnel:.3f}")

filling = sheet_density * a_cm**2


def excess(log_lam):
    return np.sum(pz / (1 + np.exp(s * z - log_lam))) - filling


lam = np.exp(brentq(excess, -40, 10, xtol=1e-13))
fill_factor = lam * (1 - filling)**2 * np.sum(pz * np.exp(-s * z)) / filling
print(f" trap filling, {sheet_density:.0e} cm^-2 "
      f"({filling:.1e} per site): {fill_factor:.4f}")

x_field = field * a_cm / (2 * kT)
cell16 = square(16, 16)
w16 = gaussian(cell16.n)
trap_field = (mobility_factor(cell16, w16[cell16.start], w16[cell16.end],
                              x_field) * np.mean(1 / w16))
assert abs(trap_field - np.sinh(x_field) / x_field) < 1e-6
strong, weak = [], []
for _ in range(16):
    g = gaussian(2 * cell16.n)
    strong.append(mobility_factor(cell16, g, g, x_field))
    weak.append(network(cell16, g)[0][0, 0])
print(f" field {field / 1e6:.0f} MV/cm (eFa/2kT = {x_field:.3f}): "
      f"traps {trap_field:.3f}, barriers {np.mean(strong) / np.mean(weak):.3f}")

r = 0.1
diag = Lattice((32, 32), [(1, 0), (0, 1), (1, 1), (1, -1)], np.eye(2))
scale = np.repeat([1, 1, r, r], diag.n)
diag_D = np.mean([np.trace(network(diag, scale * gaussian(4 * diag.n))[0]) / 2
                  for _ in range(20)])
small = Lattice((10, 10), [(1, 0), (0, 1), (1, 1), (1, -1)], np.eye(2))
sc = np.repeat([1, 1, r, r], small.n)
diag_trap = decay_diffusion(small, sc * w_site[small.start],
                            sc * w_site[small.end]) / harm
assert abs(diag_trap - (1 + 2 * r)) < 5e-3
print(f" diagonal hops at {r:.1f} of median rate: traps {diag_trap:.3f}, "
      f"barriers {diag_D:.3f}")

fcc_vectors = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / np.sqrt(2)
fcc_offsets = [(1, 0, 0), (0, 1, 0), (0, 0, 1),
               (1, -1, 0), (0, 1, -1), (1, 0, -1)]
fcc_D = []
for size, count in ((6, 30), (10, 8)):
    fcc = Lattice((size,) * 3, fcc_offsets, fcc_vectors)
    uniform = np.trace(network(fcc, np.ones(6 * fcc.n))[0])
    fcc_D.append(np.mean([np.trace(network(fcc, gaussian(6 * fcc.n))[0])
                          for _ in range(count)]) / uniform)
assert fcc_D[-1] > 1.5
print(" thick film (fcc), barriers, D over its value at uniform w_g:")
print(f"  {fcc_D[1]:.3f} (10^3 sites), shift from 6^3 sites "
      f"{fcc_D[1] - fcc_D[0]:+.3f}")
print(f" fraction of negative barriers: {norm.cdf(-E0 / sigma):.1e}")
print("tests ok")
```

Running it gives:

```
spacing a = 0.30 nm, phonon quantum = 0.07 eV
mean barrier E0 = 0.20 eV, width sigma = 0.05 eV
attempt frequency = 1.693e+13 1/s
kT at 300 K = 0.02585 eV, s = sigma/kT = 1.9341
10x10 cell, units a^2 w_g:
 traps: D from decay = 0.06193, harmonic = 0.06194
 barriers: D from decay = 0.81785, network = 0.81786
 traps, uniform start: D early = 4.4612, late = 0.06194
duality: det G = 0.64535, det G* = 1.54955
duality: largest error of G* = G/det G: 1.1e-15
barriers, mean of ln(D/(a^2 w_g)) +- standard error:
 Gaussian, 48x48: -0.0038 +- 0.0045
 Gaussian, 6x6: -0.0161 +- 0.0125
 w = 0.1 or 10, 48x48: +0.0061 +- 0.0134
skewed law, 20% w = 100, 80% w = 1 (units a^2):
 network D = 1.652, geometric mean = 2.512
barriers on strips, D/(a^2 w_g) along the strip:
 width 1: 0.1546
 width 2: 0.5632
 width 4: 0.8897
 width 16: 0.9962
mean current / overall mean, bonds along the gradient:
 slowest tenth 0.0841, fastest tenth 1.968
traps: time share of slowest tenth of sites = 0.7430
at 300 K: w_g = 7.391e+09 1/s, D_trap/D_barrier = 0.1541
 barriers: D = 6.652e-06 cm2/s, mobility = 2.573e-04 cm2/Vs
 traps: D = 1.025e-06 cm2/s, mobility = 3.964e-05 cm2/Vs
at 400 K: w_g = 5.113e+10 1/s, D_trap/D_barrier = 0.3492
 barriers: D = 4.602e-05 cm2/s, mobility = 1.335e-03 cm2/Vs
 traps: D = 1.607e-05 cm2/s, mobility = 4.662e-04 cm2/Vs
apparent activation energy at 300 K: barriers 0.2000 eV, traps 0.2967 eV
neglected effects at 300 K, factors on D or mobility:
 phonon-assisted tunnelling, median rate at fixed prefactor: 2.715
 trap filling, 1e+12 cm^-2 (9.0e-04 per site): 1.0263
 field 1 MV/cm (eFa/2kT = 0.580): traps 1.057, barriers 0.945
 diagonal hops at 0.1 of median rate: traps 1.200, barriers 1.931
 thick film (fcc), barriers, D over its value at uniform w_g:
  2.540 (10^3 sites), shift from 6^3 sites +0.004
 fraction of negative barriers: 3.2e-05
tests ok
```
